# Effective work function of a gate metal with partial pinning

## Problem

A gate metal has the vacuum work function \(W=4.1\) eV. It is brought into contact with a high-k dielectric whose charge neutrality level lies at the depth \(C=4.5\) eV below the dielectric's own vacuum level. The pinning factor of the interface is \(S=0.53\).

(a) Estimate the effective work function \(W_{\rm eff}\) by a scaling argument.

(b) Derive the relation between \(W_{\rm eff}\), \(W\), \(C\) and \(S\), and calculate \(W_{\rm eff}\).

(c) Take an interface dipole layer of thickness \(d=0.3\) nm and relative permittivity \(\varepsilon_r=3.0\). Find the dipole shift, the density of gap states and the number of electrons transferred per area.

(d) Repeat the calculation of \(W_{\rm eff}\) for a second metal with \(W=5.0\) eV on the same dielectric, with the same interface parameters.

The numbers are model parameters and stand for no particular material. The following conventions apply.

- The effective work function is the depth of the metal's Fermi level below the vacuum level of the dielectric, taken just beyond the interface dipole. "Vacuum level" here means the local electrostatic reference energy of an electron, which can differ on the two sides of a dipole layer.
- The pinning factor is the slope \(S=dW_{\rm eff}/dW\). A value of 1 means no pinning, and a value of 0 means complete pinning. A larger pinning factor therefore means weaker pinning.
- The dielectric has electron states in its band gap near the interface. Their density \(D\), per energy and per area, is uniform over the relevant energies. They are neutral when filled up to the neutrality level and empty above it.
- Fixed charge in the dielectric and dipoles at other interfaces are left out.

## First estimate by scaling

Two extreme cases enclose the answer. Without gap states there is nothing at the interface to charge, no dipole forms, and \(W_{\rm eff}=W=4.1\) eV. With a very high density of gap states, even a small distance between the Fermi level and the neutrality level would produce a large charge and a large dipole. The Fermi level is then held close to the neutrality level, and \(W_{\rm eff}\) approaches \(C=4.5\) eV.

Between these cases, let \(x\) be the remaining height of the Fermi level above the neutrality level. The number of extra electrons per area scales as \(Dx\). Their charge produces a field of the order \(eDx/\varepsilon\), with \(\varepsilon=\varepsilon_r\varepsilon_0\), and across the thickness \(d\) this field shifts the electron energy by about

\[
\frac{e^2Dd}{\varepsilon}\,x = a\,x,
\qquad a=\frac{e^2Dd}{\varepsilon}.
\]

The number \(a\) has no dimension. It compares the dipole shift with the offset \(x\) that drives it. For \(a\ll1\) the dipole is negligible, and for \(a\gg1\) it takes up nearly the whole initial mismatch. For \(a\) of order one, the two share the mismatch in comparable parts.

The given slope of 0.53 means that about half of any change in \(W\) reaches \(W_{\rm eff}\). The interface is thus in the intermediate range, and for an estimate the mismatch may be divided equally. Its size is \(4.5-4.1=0.4\) eV, so about 0.2 eV goes into the dipole:

\[
W_{\rm eff}\approx 4.1\ {\rm eV}+0.2\ {\rm eV}=4.3\ {\rm eV}.
\]

The same argument gives a scale for the density of gap states. Setting \(a\approx1\) yields \(D\approx\varepsilon/(e^2d)\).

## Exact solution of the model

### The energy levels

Let \(E_F\) be the common Fermi level, \(E_m\) the vacuum level on the metal side of the dipole layer, and \(E_d\) the vacuum level on the dielectric side. By definition,

\[
W=E_m-E_F,\qquad W_{\rm eff}=E_d-E_F .
\]

With the dipole shift \(\Delta=E_d-E_m\), subtraction of the first relation from the second gives

\[
W_{\rm eff}=W+\Delta .
\]

A positive \(\Delta\) means that an electron has a higher electrostatic energy in the dielectric than in the metal.

The neutrality level lies at \(E_N=E_d-C\). The height of the Fermi level above it is

\[
x=E_F-E_N=(E_d-W_{\rm eff})-(E_d-C)=C-W_{\rm eff}.
\]

The reference \(E_d\) cancels because both depths are measured from the same vacuum level. This is why \(C\) must be compared with \(W_{\rm eff}\), and not with \(W\), once the dipole has formed.

### The charge in the gap states

At zero temperature the states between \(E_N\) and \(E_F\) are filled in excess of neutrality. Their number per area is

\[
N=Dx=D(C-W_{\rm eff}).
\]

If \(x\) is negative, so is \(N\), and electrons are missing from states that would be filled at neutrality.

For a uniform density this result also holds at a finite temperature \(T\), provided the states extend many times \(k_BT\) beyond both levels. To show this, measure the energy \(y\) from the neutrality level and write \(\tau=k_BT\). The Fermi function is \(f(y)=1/(1+e^{(y-x)/\tau})\). The electrons above the neutrality level number

\[
D\int_0^\infty f\,dy
=D\tau\ln\left(1+e^{x/\tau}\right),
\]

because \(-\tau\ln(1+e^{(x-y)/\tau})\) has the derivative \(f(y)\) and vanishes for large \(y\). In the same way, the empty states below the neutrality level number

\[
D\int_{-\infty}^0(1-f)\,dy
=D\tau\ln\left(1+e^{-x/\tau}\right).
\]

The excess is the difference:

\[
N=D\tau\ln\frac{1+e^{x/\tau}}{1+e^{-x/\tau}}
=D\tau\ln e^{x/\tau}=Dx .
\]

The middle step uses \(1+e^{x/\tau}=e^{x/\tau}(1+e^{-x/\tau})\). Thermal smearing adds as many electrons above the Fermi level as it removes below it, and a uniform density gives both the same weight.

### The dipole shift

The dielectric side carries the charge \(-eN\) per area, and the metal side carries the opposite charge \(+eN\). Treat them as two parallel sheets at the distance \(d\). For positive \(N\), the field between them points from the metal to the dielectric and has the magnitude \(eN/\varepsilon\). The force on an electron is opposite to the field, so it points back towards the metal. Moving an electron into the dielectric costs the work force times distance:

\[
\Delta=e\,\frac{eN}{\varepsilon}\,d=\frac{e^2Nd}{\varepsilon}.
\]

Inserting \(N=D(C-W_{\rm eff})\) gives

\[
\Delta=a(C-W_{\rm eff}).
\]

The sign is that of a restoring effect. If the Fermi level lies above the neutrality level, the dielectric charges negatively. Its levels, including the neutrality level, then move up towards the Fermi level.

### Self-consistency

The dipole depends on \(W_{\rm eff}\), which in turn contains the dipole. Combining the two relations,

\[
W_{\rm eff}=W+aC-aW_{\rm eff}.
\]

Collecting the terms with \(W_{\rm eff}\) on the left and dividing by \(1+a\), which is positive,

\[
W_{\rm eff}=\frac{W+aC}{1+a}.
\]

The slope with respect to \(W\), at fixed \(C\) and \(a\), is the pinning factor:

\[
S=\frac{dW_{\rm eff}}{dW}=\frac{1}{1+a},
\qquad
1-S=\frac{a}{1+a}.
\]

Therefore

\[
W_{\rm eff}=SW+(1-S)C=C+S(W-C).
\]

The effective work function is a weighted mean of \(W\) and \(C\). For \(D=0\) one has \(a=0\) and \(S=1\), which returns \(W\). For very large \(D\), \(S\) tends to zero and \(W_{\rm eff}\) tends to \(C\). These are the two extreme cases used in the estimate.

### The effective work function

For the first metal,

\[
W-C=4.1-4.5=-0.400\ {\rm eV},
\]

\[
S(W-C)=0.53\times(-0.400\ {\rm eV})=-0.212\ {\rm eV},
\]

\[
W_{\rm eff}=4.5-0.212=4.288\ {\rm eV}\approx4.29\ {\rm eV}.
\]

The last rounding treats the given data as exact. If \(W\) and \(C\) were both raised by 0.05 eV, the result would also rise by 0.05 eV, because the weights add to one. For data known only to the nearest 0.1 eV, the second decimal has no predictive value.

The weights must be attached to the correct energies. Interchanging them gives \(0.47\times4.1+0.53\times4.5=4.312\) eV. This value also lies between \(W\) and \(C\), so that check does not expose the error. The limit \(S=1\) does: the interchanged formula would give \(C\) for an interface without pinning, whereas the correct one gives \(W\).

A self-consistent numerical solution, with thermal filling of the states at 300 K and integration of Poisson's equation through two smeared charge sheets, also gives 4.288 eV, as the numerical output shows.

### The dipole and the transferred charge

The dipole shift follows from the difference of the two work functions:

\[
\Delta=W_{\rm eff}-W=4.288-4.1=0.188\ {\rm eV}.
\]

The Fermi level remains \(x=4.5-4.288=0.212\) eV above the neutrality level. The two parts add up to the initial mismatch of 0.400 eV.

To find the density of gap states, solve \(S=1/(1+a)\) for \(a\):

\[
a=\frac{1-S}{S}=\frac{0.47}{0.53}=0.887 .
\]

The definition of \(a\) then gives

\[
D=\frac{a\,\varepsilon_r\varepsilon_0}{e^2d}
=\frac{0.887\times3.0\,\varepsilon_0}{e^2\times0.3\ {\rm nm}}
=0.490\ {\rm eV^{-1}\,nm^{-2}}.
\]

In this step \(\varepsilon_0/e^2\), which has the SI unit \({\rm J^{-1}\,m^{-1}}\), is converted to \({\rm eV^{-1}\,nm^{-1}}\). The number of transferred electrons is

\[
N=Dx=0.490\times0.212\ {\rm nm^{-2}}=0.104\ {\rm nm^{-2}}.
\]

This is one electron per 9.6 nm², or per square with a side of about 3.1 nm. The sheets of the model therefore describe a charge averaged along the interface, and \(\Delta\) is the correspondingly averaged shift.

The values of \(D\) and \(N\) depend on the chosen thickness and permittivity. At fixed \(S\), doubling \(d\) would halve both. The value of \(W_{\rm eff}\) would not change, since \(S\) already contains the combined effect of \(D\), \(d\) and \(\varepsilon\).

### The energy balance

The division of the mismatch can also be obtained from an energy at zero temperature. Start with equal vacuum levels and no transferred charge. Moving the first electron from the metal's Fermi level to the neutrality level releases \(C-W\). Later electrons must occupy higher gap states, the last of them at the height \(N/D\), which costs \(N^2/(2D)\) in total. Charging the two sheets costs \(e^2N^2d/(2\varepsilon)\). The energy per area is

\[
U(N)=-(C-W)N+\frac{N^2}{2D}+\frac{e^2d}{2\varepsilon}N^2 .
\]

Setting its derivative to zero gives

\[
C-W=\frac{N}{D}+\frac{e^2d}{\varepsilon}N=x+\Delta .
\]

The second derivative, \(1/D+e^2d/\varepsilon\), is positive, so this is a minimum. The pinning factor is the share of the mismatch that goes into filling states, \(x/(C-W)=0.212/0.400=0.53\). The rest goes into the dipole.

### The second metal

For \(W=5.0\) eV, the metal's Fermi level initially lies below the neutrality level. The same relation gives

\[
W_{\rm eff}=4.5+0.53\times(5.0-4.5)=4.765\ {\rm eV}.
\]

The dipole shift is \(4.765-5.0=-0.235\) eV. The height of the Fermi level above the neutrality level is \(4.5-4.765=-0.265\) eV, so that

\[
N=0.490\times(-0.265)\ {\rm nm^{-2}}=-0.130\ {\rm nm^{-2}}.
\]

Electrons now leave the gap states for the metal. The dielectric side charges positively, its vacuum level moves down, and the effective work function is lowered. In both cases the dipole moves \(W_{\rm eff}\) towards \(C\).

The vacuum work functions of the two metals differ by 0.9 eV, but their effective work functions differ by \(4.765-4.288=0.477\) eV. In two gate stacks that are otherwise identical, including their fixed charges, the flat-band voltages would therefore differ by 0.477 V. Pinning reduces the control over the device that a change of gate metal provides.

## Comparison of the estimate with the exact solution

The estimate of 4.3 eV lies 0.012 eV above the model's result of 4.288 eV. The difference follows from replacing \(S\) by one half:

\[
\left[C+\tfrac12(W-C)\right]-\left[C+S(W-C)\right]
=\left(\tfrac12-S\right)(W-C).
\]

Numerically this is \((-0.03)\times(-0.400\ {\rm eV})=0.012\) eV. Relative to the dipole shift of 0.188 eV, the error is about 6%. That is the more demanding measure, since most of the 4.3 eV was already present in the given data.

For the second metal, equal division gives 4.75 eV, which is 0.015 eV below 4.765 eV. The error changes sign because \(W-C\) does. The estimate works well here because \(S\) is close to one half. For \(S=0.9\) and the first metal, it would be wrong by \(0.4\times0.400=0.16\) eV, four times the true dipole shift of \(0.1\times0.400=0.04\) eV.

The estimated density of gap states, \(\varepsilon/(e^2d)\), equals \(D/a=0.490/0.887=0.55\ {\rm eV^{-1}\,nm^{-2}}\). It is about 13% above the model's value, because the estimate set \(a\) to 1 instead of 0.887.

A different shortcut fails more seriously. If the charge is calculated from the initial mismatch, without allowing the dipole to reduce it, the shift becomes \(a(C-W)=0.887\times0.400=0.355\) eV and \(W_{\rm eff}\) becomes 4.455 eV. This shift is too large by the factor \(1+a\), since the correct one is \(a(C-W)/(1+a)\). The shortcut is adequate for \(a\ll1\), where the dipole hardly changes the offset that produces it.

## Where the linear relation fails

The straight line between \(W\) and \(W_{\rm eff}\) rests on the uniform density of states. Suppose instead that the density is \(D(y)\) at the height \(y\) above the neutrality level. At zero temperature the balance becomes

\[
C-W=x+\frac{e^2d}{\varepsilon}\int_0^xD(y)\,dy .
\]

Differentiation at fixed \(C\) gives \(-dW=[1+e^2d\,D(x)/\varepsilon]\,dx\). Since \(dW_{\rm eff}=-dx\),

\[
\frac{dW_{\rm eff}}{dW}=\frac{1}{1+e^2d\,D(x)/\varepsilon}.
\]

The slope then depends on the density at the Fermi level and can differ from metal to metal. A slope measured near one metal cannot simply be extended to the neutrality level. The same caution applies if \(D\), \(d\) or \(\varepsilon\) changes with the metal.

An additional dipole between the metal and the gap states also changes the result. If it raises the electron energy on the dielectric side by a fixed amount \(\Delta_0\), then \(W\) is replaced by \(W+\Delta_0\) in the self-consistency condition, and

\[
W_{\rm eff}=C+S(W+\Delta_0-C).
\]

The gap states screen the added dipole, so that only the part \(S\Delta_0\) appears in \(W_{\rm eff}\). With the present pinning factor, this is 53% of it. A work function inferred from a complete gate stack may contain further shifts from fixed charge or from the dielectric's other interface. These must be separated before the value is compared with the relation derived here.

## Computed values

```
Vacuum work function W: 4.1 eV
Neutrality level depth C: 4.5 eV
Pinning factor S: 0.53 (no unit)
W - C: -0.400 eV
S*(W - C): -0.212 eV
Effective work function, formula: 4.288 eV
Effective work function, self-consistent: 4.288 eV
Effective work function, rounded: 4.29 eV
Dipole shift: 0.188 eV
Fermi level above neutrality level: 0.212 eV
Result with weights interchanged (wrong): 4.312 eV
Dipole separation d: 0.3 nm
Relative permittivity of layer: 3.0 (no unit)
Temperature in numerical filling: 300 K
Dipole strength a = (1 - S)/S: 0.887 (no unit)
Gap-state density D: 0.490 1/(eV nm^2)
Excess electrons N: 0.104 1/nm^2
Second metal, vacuum work function: 5.0 eV
Second metal, effective work function: 4.765 eV
Second metal, dipole shift: -0.235 eV
Second metal, excess electrons: -0.130 1/nm^2
```
